# Interface Traps Far from Midgap Recombine Efficiently under Strong Injection

An interface trap in silicon lies 0.3 eV above midgap. Under strong injection it sends 49.9 % of the electrons it captures back to the conduction band before a hole arrives. Yet its recombination rate is 91 % of that of the best possible level. Half of the captures fail, and only 9 % of the rate is lost. If the same trap sits at a depleted surface close to equilibrium, its rate is $2.6\times10^{-5}$ of that of the best level.

The rule that only midgap traps recombine efficiently describes the second situation and fails in the first.

## The surface and the rate of one trap

The surface is a model of a Si/SiO$_2$ interface with round parameters: $T=300$ K, so $kT=0.02585$ eV, intrinsic concentration $n_i=10^{10}$ cm$^{-3}$, and band edges 0.56 eV above and below the intrinsic level $E_i$, which is taken as midgap. The silicon is p-type with $10^{15}$ cm$^{-3}$ acceptors, and its bands are flat up to the surface. Strong injection adds $10^{16}$ cm$^{-3}$ electrons and as many holes, so at the surface

$$n=1.0\times10^{16}\ \text{cm}^{-3},\qquad p=1.1\times10^{16}\ \text{cm}^{-3}.$$

The trap has one level $E_t$, which is either empty or holds one electron. Its capture coefficients are $c_n=10^{-8}$ cm$^3$/s for electrons and $c_p=10^{-9}$ cm$^3$/s for holes. The carriers are nondegenerate, the traps act independently, and their charge is assumed not to change $n$ and $p$.

Let $f$ be the probability that the trap is full. Four processes change it: electron capture at rate $c_n n(1-f)$, electron emission at $e_n f$, hole capture at $c_p p f$, and hole emission at $e_p(1-f)$. The last is the passage of a valence electron into the empty trap.

The emission coefficients follow from equilibrium, where each process balances its own reverse. With Fermi level $E_F$, the electron concentration is $n_0=n_ie^{(E_F-E_i)/kT}$ and the occupancy obeys $(1-f_0)/f_0=e^{(E_t-E_F)/kT}$. A degeneracy factor, if there is one, is absorbed in $E_t$. Hence

$$e_n=c_n n_0\frac{1-f_0}{f_0}=c_n n_1,\qquad n_1=n_i e^{x},\qquad x=\frac{E_t-E_i}{kT}.$$

$E_F$ has cancelled. The same balance for holes gives $e_p=c_p p_1$ with $p_1=n_ie^{-x}$, so that $n_1p_1=n_i^2$. These coefficients are assumed to keep their values under injection.

In the steady state, filling equals emptying:

$$(c_n n+e_p)(1-f)=(c_p p+e_n)f .$$

With $A=c_n n+c_p p$ and $D=A+e_n+e_p$, this gives

$$f=\frac{c_n n+e_p}{D},\qquad 1-f=\frac{c_p p+e_n}{D}.$$

The net recombination rate $U$ per trap is the net capture of holes, $U=c_ppf-e_p(1-f)$. Inserting the occupancies,

$$U D=c_p p\,c_n n+c_p p\,e_p-e_p\,c_p p-e_p e_n .$$

The two middle terms cancel, and $e_ne_p=c_nc_pn_1p_1=c_nc_pn_i^2$. Therefore

$$U=\frac{c_nc_p\,(np-n_i^2)}{A+c_n n_1+c_p p_1}. \tag{1}$$

The level enters only through the two emission terms in the denominator. They matter when they are comparable with $A$, the sum of both capture rates.

## The counter-example: a level 0.3 eV above midgap

The capture rates are

$$c_n n=1.0\times10^{8}\ \text{s}^{-1},\qquad c_p p=1.1\times10^{7}\ \text{s}^{-1},\qquad A=1.11\times10^{8}\ \text{s}^{-1}.$$

If there were no emission, each recombination event would need a wait for an electron followed by a wait for a hole. The corresponding rate is

$$U_0=\frac{1}{\dfrac{1}{c_nn}+\dfrac{1}{c_pp}}=\frac{c_nc_p\,np}{A}=9.91\times10^{6}\ \text{s}^{-1}. \tag{2}$$

For $E_t-E_i=0.3$ eV, $n_1=10^{10}\,e^{0.3/0.02585}\approx1.10\times10^{15}$ cm$^{-3}$, so $e_n\approx1.10\times10^{7}$ s$^{-1}$. Hole emission is negligible, since $p_1$ is only about $10^5$ cm$^{-3}$. A trapped electron leaves either by emission or by meeting a hole. The share that returns is

$$\frac{e_n}{e_n+c_pp}\approx\frac{1.10}{1.10+1.10}\approx 50\,\% .$$

The rate, however, compares $e_n$ with $A$. As $n_i^2/np$ is about $10^{-12}$, equations (1) and (2) give

$$\frac{U}{U_0}=\frac{A}{A+e_n}=\frac{11.1}{11.1+1.10}=0.91 .$$

The mean duration of a recombination cycle shows why the failures are cheap. Each attempt consists of a wait $1/(c_nn)$ for an electron and a stay $1/(e_n+c_pp)$ in the trap. It succeeds with probability $c_pp/(e_n+c_pp)$, so the mean number of attempts is $(e_n+c_pp)/(c_pp)$. The mean cycle time is the product

$$\tau=\frac{e_n+c_pp}{c_pp}\left(\frac{1}{c_nn}+\frac{1}{e_n+c_pp}\right)
=\frac{1}{c_pp}+\frac{1}{c_nn}+\frac{e_n}{c_nn\,c_pp}.$$

The three terms are 91 ns, 10 ns and 10 ns. The first is the total time the trap must be full before a hole comes. Splitting that time into several stays does not lengthen it. The cost of a returned electron is only the wait for the next one, which is 10 ns here because electrons are captured quickly. The cycle grows from 101 to 111 ns, a loss of 9 % in rate.

At $+0.4$ eV the emission rate is about $5.2\times10^{8}$ s$^{-1}$, larger than $A$. Now 98 % of the electrons return, the refilling waits dominate the cycle, and the rate drops to 17 % of the maximum.

## The general statement

Define the quasi-Fermi levels at the surface by $n=n_ie^{(E_{Fn}-E_i)/kT}$ and $p=n_ie^{(E_i-E_{Fp})/kT}$. Within the single-level model above, the following holds.

**Statement.** If $E_t$ lies at least $m\,kT$ below $E_{Fn}$ and at least $m\,kT$ above $E_{Fp}$, with $m>0$, then for any positive $c_n$ and $c_p$

$$1-e^{-m}\le\frac{U}{U_0}<1. \tag{3}$$

**Proof.** Dividing (1) by (2) gives

$$\frac{U}{U_0}=\frac{1-n_i^2/(np)}{1+(c_nn_1+c_pp_1)/A}.$$

The numerator is below one and the denominator above one, which proves the upper bound. For the lower bound, the position of the level means

$$n_1\le n\,e^{-m},\qquad p_1\le p\,e^{-m}.$$

Multiplying the first inequality by $c_n$ and the second by $c_p$ and adding, $c_nn_1+c_pp_1\le e^{-m}A$. Multiplying the two inequalities with each other, $n_i^2=n_1p_1\le np\,e^{-2m}$. Both results make the quotient at least

$$\frac{1-e^{-2m}}{1+e^{-m}}=\frac{(1-e^{-m})(1+e^{-m})}{1+e^{-m}}=1-e^{-m}.\qquad\blacksquare$$

Equality holds when the window is $2m\,kT$ wide and the level is at its centre, since then both starting inequalities are equalities.

Two traps $a$ and $b$ with the same $c_n$ and $c_p$, at the same $n$ and $p$, share the same $U_0$. If both are at least $m\,kT$ inside the window, then $U_a\ge(1-e^{-m})U_0>(1-e^{-m})U_b$. This is the precise sense in which they have nearly the same rate.

In the example $E_{Fn}-E_i=0.357$ eV and $E_{Fp}-E_i=-0.360$ eV. For $m=3$ the bound is 0.950, while the actual ratios are 0.957 at $3kT$ below $E_{Fn}$ and 0.995 at $3kT$ above $E_{Fp}$. The upper side loses more because electron emission scales with $c_nn$, the larger part of $A$, and hole emission with $c_pp$, the smaller part.

## Where the best level is, and how sharp the maximum is

Let $e^{x^*}=\sqrt{c_p/c_n}$. Then

$$c_nn_1+c_pp_1=n_i\sqrt{c_nc_p}\left(e^{x-x^*}+e^{-(x-x^*)}\right)=B\cosh(x-x^*),\qquad B=2n_i\sqrt{c_nc_p},$$

and the denominator of (1) becomes $A+B\cosh(x-x^*)$. It is smallest at

$$x^*=\tfrac12\ln\frac{c_p}{c_n},$$

which is $-0.030$ eV here, for every $n$ and $p$. Injection does not move the best level. It changes how much better that level is than the others.

The rate is half its maximum when $A+B\cosh y=2(A+B)$, with $y=x-x^*$. The full width at half maximum is therefore

$$W=2kT\,\operatorname{arccosh}\!\left(2+\frac{A}{B}\right). \tag{4}$$

Three surface conditions show its range. The first is a depleted surface near equilibrium with $n=p=2\times10^{10}$ cm$^{-3}$. The second is the flat-band surface at low injection, with an excess of $10^{12}$ cm$^{-3}$. The third is strong injection as above. The table gives rates relative to the best level in each case.

| $E_t-E_i$ (eV) | depleted | low injection | strong injection |
|---:|---:|---:|---:|
| $-0.4$ | $5.4\times10^{-6}$ | 0.019 | 0.68 |
| $-0.2$ | 0.012 | 0.98 | 1.00 |
| $0$ | 0.86 | 1.00 | 1.00 |
| $+0.2$ | 0.0012 | 0.82 | 1.00 |
| $+0.3$ | $2.6\times10^{-5}$ | 0.084 | 0.91 |

At the depleted surface $A=220$ s$^{-1}$ and $A/B=3.5$, so $W=0.123$ eV, and the midgap rule is good. Under strong injection $A/B=1.8\times10^{6}$ and $W=0.779$ eV, most of the 1.12 eV gap.

If the carriers are removed altogether, as in a depletion layer under reverse bias, $A\to0$ and $np<n_i^2$. Then $U$ is negative and describes generation. Its magnitude varies as $1/\cosh y$, with width $2kT\operatorname{arccosh}2=2.63\,kT$. This is the narrowest case of (4), so the selection of levels is sharpest there. It is centred on $x^*$, however: with the coefficients used here the level at midgap itself reaches only $1/\cosh x^*=0.57$ of the maximum.

## The plateau is wider than the quasi-Fermi window

For $A\gg B$, the plateau ends on each side where one emission rate reaches $A$. The condition $c_nn_ie^{x}=A$ gives the upper edge $E_{tn}$, and $c_pn_ie^{-x}=A$ gives the lower edge $E_{tp}$:

$$E_{tn}=E_i+kT\ln\frac{A}{c_nn_i},\qquad E_{tp}=E_i-kT\ln\frac{A}{c_pn_i}. \tag{5}$$

Subtracting the quasi-Fermi levels,

$$E_{tn}-E_{Fn}=kT\ln\frac{A}{c_nn}>0,\qquad E_{Fp}-E_{tp}=kT\ln\frac{A}{c_pp}>0,$$

because $A$ exceeds each of its two parts. A level inside the window keeps at least half of the maximum rate, since $n_1\le n$ and $p_1\le p$ there limit the emission terms in (1) to at most $A$. A level outside the window need not be poor. Under strong injection the edges are at $+0.360$ and $-0.419$ eV. The lower one is 0.06 eV beyond $E_{Fp}$, because $A$ is ten times $c_pp$.

The difference is larger at low injection. There $c_nn=10^4$ s$^{-1}$ and $c_pp\approx10^6$ s$^{-1}$. The upper edge is at $+0.238$ eV, twice as far from midgap as $E_{Fn}$ at $+0.119$ eV. A level at $+0.2$ eV lies above $E_{Fn}$ and still recombines at 82 % of the maximum, since the abundant holes reach a trapped electron before it is likely to escape.

When $c_nn\ll c_pp$, $A$ is set by the majority holes and hardly depends on the excess. The plateau then survives even as the excess tends to zero. The midgap rule therefore requires more than weak injection: both capture rates must be so small that $A$ is not much larger than $B$, which, for capture coefficients as close to each other as these, means a surface depleted of both carriers. The narrow maximum itself lies at $x^*$, which moves by 0.030 eV for every factor of ten between the coefficients. With a ratio of 100 and no carriers, a level at midgap has only $1/\cosh x^*=0.20$ of the maximum rate.

## A continuous distribution of levels

Suppose the interface has a uniform density of states $D_{it}$, in cm$^{-2}$ eV$^{-1}$, with the same capture coefficients at all energies. The rate per area is $D_{it}kT\,c_nc_p(np-n_i^2)\,I$, where, if the plateau edges lie well inside the gap, the integral may be extended to infinity:

$$I=\int_{-\infty}^{\infty}\frac{dy}{A+B\cosh y}.$$

For $np>n_i^2$ we have $A\ge2\sqrt{c_nc_pnp}>B$. Substitute $t=\tanh(y/2)$, so that $\cosh y=(1+t^2)/(1-t^2)$ and $dy=2\,dt/(1-t^2)$:

$$I=\int_{-1}^{1}\frac{2\,dt}{(A+B)-(A-B)t^2}
=\frac{4}{\sqrt{A^2-B^2}}\operatorname{artanh}\sqrt{\frac{A-B}{A+B}} .$$

With $A/B=\cosh\theta$, the square root is $\tanh(\theta/2)$, and hence

$$I=\frac{2\operatorname{arccosh}(A/B)}{\sqrt{A^2-B^2}}. \tag{6}$$

For $A\gg B$, $\operatorname{arccosh}(A/B)\to\ln(2A/B)$ and the root tends to $A$. Furthermore,

$$2kT\ln\frac{2A}{B}=kT\ln\frac{A^2}{c_nc_pn_i^2}=E_{tn}-E_{tp}$$

by (5). If also $np\gg n_i^2$, the prefactor $c_nc_p(np-n_i^2)/A$ tends to $U_0$ by (2). This second condition is needed separately, since $A\gg B$ can hold with a vanishing excess. The rate per area then tends to $D_{it}\,U_0\,(E_{tn}-E_{tp})$: the total is the same as if every state between the plateau edges had the full two-capture rate and all other states had none. At the edges themselves the rate is only half of $U_0$, and the states just outside make up for what those just inside lack.

For $D_{it}=10^{10}$ cm$^{-2}$ eV$^{-1}$, dividing by the excess concentration gives the surface recombination velocity

$$S=\frac{10^{10}\times0.779\times9.91\times10^{6}}{10^{16}}\ \text{cm/s}=7.7\ \text{cm/s}.$$

States within 0.1 eV of midgap supply $0.2/0.779=26\,\%$ of it. An estimate that counted only these would be too small by a factor of about four. At the depleted surface the same strip supplies 89 %.

## What the statement does not cover

The bound (3) compares levels, not kinds of trap. By (2), $U_0$ depends on both capture coefficients and is limited by the slower capture, which is that of holes under strong injection and that of electrons at low injection. If the coefficient of the slower capture varies with energy across a real distribution of interface states, the recombination varies with it, even deep inside the window. Such a variation reflects capture, not distance from midgap. Deep inside the window, a variation of the other coefficient matters little as long as its capture remains much the faster. Near a plateau edge it does matter, because the faster capture sets $A$ and with it the edges (5): at low injection, dividing $c_p$ by ten reduces the rate at $+0.2$ eV to 0.37 of its value.

A defect with two charge transitions needs an occupancy equation for three states, so (1) does not apply to it as it stands. If the trapped charge or a fixed oxide charge bends the bands, $n$ and $p$ must first be found self-consistently. Real Si/SiO$_2$ interfaces usually carry a positive fixed charge, so the flat-band value $S=7.7$ cm/s is not a prediction for them. With flat quasi-Fermi levels, a charge of $10^{11}$ cm$^{-2}$ bends the bands by about 40 mV under strong injection, lowers the surface $p$ to about $2.3\times10^{15}$ cm$^{-3}$ and $S$ to about 2 cm/s, and at low injection it inverts the surface. The bound then holds for each trap at its actual surface concentrations, but two interfaces with different levels may no longer share the same $U_0$.

Rates at further levels are listed in the numerical output.

## Table of computed values

```
T = 300 K, kT = 0.02585 eV, ni = 1.0e+10 cm^-3
cn = 1.0e-08, cp = 1.0e-09 cm^3/s
band edges at +-0.56 eV from intrinsic level
trap density = 1.0e+10 cm^-2
Dit = 1.0e+10 cm^-2 eV^-1, doping = 1.0e+15 cm^-3
best level, all cases = -0.0298 eV
[near equilibrium] n = 2.0000e+10, p = 2.0000e+10 cm^-3
  E_Fn = 0.0179, E_Fp = -0.0179 eV, splitting = 0.0358 eV
  E_tn = 0.0204, E_tp = -0.0799 eV
  half-maximum points = -0.0914, 0.0319 eV, width = 0.1233 eV
  A/B = 3.479, peak rate = 1.0592e+01 1/s
  share of states within 0.1 eV of midgap = 89.4 %
[low injection] n = 1.0000e+12, p = 1.0010e+15 cm^-3
  E_Fn = 0.1191, E_Fp = -0.2977 eV, splitting = 0.4167 eV
  E_tn = 0.2384, E_tp = -0.2979 eV
  half-maximum points = -0.2979, 0.2384 eV, width = 0.5363 eV
  A/B = 1.599e+04, peak rate = 9.9005e+03 1/s
  share of states within 0.1 eV of midgap = 37.3 %
[strong injection] n = 1.0000e+16, p = 1.1000e+16 cm^-3
  E_Fn = 0.3572, E_Fp = -0.3596 eV, splitting = 0.7168 eV
  E_tn = 0.3599, E_tp = -0.4194 eV
  half-maximum points = -0.4194, 0.3599 eV, width = 0.7792 eV
  A/B = 1.755e+06, peak rate = 9.9099e+06 1/s
  share of states within 0.1 eV of midgap = 25.7 %
rate / peak rate: level (eV), near eq., low inj., strong inj.
  -0.45  7.807e-07  2.779e-03  2.343e-01
  -0.40  5.401e-06  1.891e-02  6.791e-01
  -0.30  2.584e-04  4.799e-01  9.902e-01
  -0.20  1.225e-02  9.779e-01  9.998e-01
  -0.10  4.043e-01  9.996e-01  1.000e+00
  +0.00  8.583e-01  1.000e+00  1.000e+00
  +0.10  5.658e-02  9.954e-01  1.000e+00
  +0.20  1.236e-03  8.154e-01  9.979e-01
  +0.30  2.584e-05  8.447e-02  9.101e-01
  +0.40  5.401e-07  1.924e-03  1.747e-01
  +0.45  7.807e-08  2.786e-04  2.969e-02
strong injection:
  electron capture rate cn*n = 1.000e+08 1/s
  hole capture rate cp*p = 1.100e+07 1/s
  two-capture rate U0 = 9.9099e+06 1/s
  electrons returned at +0.1 eV = 0.04 %
  electrons returned at +0.2 eV = 2.04 %
  electrons returned at +0.3 eV = 49.91 %
  electrons returned at +0.4 eV = 97.95 %
  bound 3 kT inside window = 0.9502
  U/U0 at 3 kT below E_Fn = 0.9571
  U/U0 at 3 kT above E_Fp = 0.9951
  S, one level at midgap = 9.910 cm/s
  S, one level at +0.3 eV = 9.019 cm/s
  effective width = 0.7792 eV, E_tn - E_tp = 0.7792 eV
  S, uniform Dit in gap = 7.721 cm/s
```
